# Interpolating scaling function Poisson kernel and grid multipole moments, derived twice: a numerical check

```python
# Interpolating-scaling-function (ISF) Poisson kernel, Hartree atomic units.
# phi: ISF of even order m=2N (limit of m-point Lagrange midpoint subdivision), filter h_j,
#   M_p = int x^p phi dx.  rho_h(r) = sum_j rho_j phi phi phi on a grid of spacing h.
# Claim A: int x^a y^b z^c rho_h = h^3 sum_j x^a y^b z^c rho_j for a,b,c < m; first defect
#   h^m M_m/m! sum_alpha d^m P, with M_m = (-1)^(N+1) ((m-1)!!)^2 / (2^(m+1)-2).
# Claim B: V_i = h^2 sum_j K_{i-j} rho_j, K_n = int phi phi phi/|n-u| d^3u
#   ~= sum_k w_k I_n1(p_k) I_n2(p_k) I_n3(p_k) + w_c + tau delta_n0 (finite Gaussian sum for 1/r),
#   I_n(p) = int phi(x) exp(-p (x-n)^2) dx, p_k = exp(2 s_k), w_k = 2/sqrt(pi) D exp(s_k), s_k = k D.
import numpy as np
from fractions import Fraction as Fr
from math import comb, factorial, prod, pi, sqrt, exp, log, ceil
from scipy.special import erf, gamma
from scipy.integrate import quad
from scipy.constants import physical_constants

def filt_exact(m):
    odd = range(-(m - 1), m, 2)
    f = {j: prod(Fr(-l, j - l) for l in odd if l != j) for j in odd}
    f[0] = Fr(1)
    return f
def filt(m):
    f = filt_exact(m)
    return np.array([float(f.get(j, 0)) for j in range(-(m - 1), m)])
def moment_closed(m):
    return Fr((-1) ** (m // 2 + 1) * prod(range(1, m, 2)) ** 2, 2 ** (m + 1) - 2)
def moments_recursive(m, pmax):
    f = filt_exact(m)
    H = [sum(v * Fr(j) ** p for j, v in f.items()) for p in range(pmax + 1)]
    M = [Fr(1)]
    for p in range(1, pmax + 1):
        M.append(sum(comb(p, q) * H[p - q] * M[q] for q in range(p)) / (2 ** (p + 1) - 2))
    return M
def cascade(m, J):  # phi(k/2^J), |k| <= (m-1) 2^J
    v, h = np.array([1.0]), filt(m)
    for _ in range(J):
        u = np.zeros(2 * len(v) - 1); u[::2] = v; v = np.convolve(u, h)
    return np.pad(v, m - 1)
def lookup(tab, k):
    c = len(tab) // 2
    return np.where(np.abs(k) <= c, tab[np.clip(k + c, 0, 2 * c)], 0.0)
def symbol(m, th):
    h = filt(m)
    return 0.5 + sum(h[m - 1 + j] * np.cos(j * th) for j in range(1, m, 2))
def phihat(m, w):
    out = np.ones_like(w)
    for k in range(1, 31):
        out = out * symbol(m, w / 2 ** k)
    return out
def gauss_integrals(m, p, count):  # I_n(p), n = 0..count-1, by the two-scale recursion
    N = m // 2
    p0 = (1e-13 * factorial(N) / abs(float(moment_closed(m)))) ** (1 / N)
    L = max(0, ceil(log(p / p0) / log(4)))
    if L == 0:
        return np.exp(-p * np.arange(count) ** 2.0)
    q = p / 4 ** L; W = int(sqrt(40 / q)) + m + 1; h = filt(m)
    I = np.exp(-q * np.arange(-W, W + 1) ** 2.0)
    for _ in range(L):
        c = W + m - 1; Wn = c // 2
        I = 0.5 * np.convolve(I, h)[c - 2 * Wn:c + 2 * Wn + 1:2]; W = Wn
    out = np.zeros(count); n = min(count, W + 1); out[:n] = I[W:W + n]
    return out
D, KMIN, KMAX = 0.2, -65, 30
s = D * np.arange(KMIN, KMAX + 1); pk = np.exp(2 * s); wk = 2 / sqrt(pi) * D * np.exp(s)
low_const = lambda smin: 2 / sqrt(pi) * D * exp(smin) / (exp(D) - 1)
high_tail = lambda smax: 2 * pi * D * exp(-2 * smax) / (exp(2 * D) - 1)
def kernel(m, count):
    I = np.array([gauss_integrals(m, p, count) for p in pk])
    pair = (I[:, :, None] * I[:, None, :]).reshape(len(pk), -1)
    K = ((I * wk[:, None]).T @ pair).reshape(count, count, count) + low_const(s[0])
    K[0, 0, 0] += high_tail(s[-1])
    return K
def centre_error(m, h, sig):  # leading potential error at the centre of a unit Gaussian
    N = m // 2
    return 3 * h ** m * float(moment_closed(m)) * sqrt(2 / pi) * sig ** (-1 - m) * (-0.5) ** N / (factorial(N) * (m + 1))

# symbol, moments, refinement, polynomial reproduction
for m in (2, 4, 6, 8, 16):
    M = moments_recursive(m, m + 2)
    assert all(v == 0 for v in M[1:m]) and M[m] == moment_closed(m)
    norm = quad(lambda t: np.sin(t) ** (m - 1), 0, pi)[0]
    for th in (0.4, 1.3, 2.6):
        assert abs(symbol(m, th) - 1 + quad(lambda t: np.sin(t) ** (m - 1), 0, th)[0] / norm) < 1e-11
    w = np.linspace(0.5, pi, 40)
    assert np.all(1 - phihat(m, w) <= abs(float(M[m])) * w ** m / factorial(m) + 1e-14)
    line = f"m={m}: M_m closed form = {float(M[m]):.8g}, M_(m+2) = {float(M[m + 2]):.8g}"
    if m <= 8:
        J = 10; tab = cascade(m, J); k = np.arange(len(tab)) - len(tab) // 2; x = k / 2 ** J
        for p in range(m + 3):  # Riemann sums; their own error is O(2^(-J m))
            val = np.sum(tab * x ** p) / 2 ** J; scale = np.sum(np.abs(tab * x ** p)) / 2 ** J
            assert abs(val - float(M[p])) < 1e-11 * scale + 4 * 2.0 ** (-J * m)
        line += f", Riemann M_m = {np.sum(tab * x ** m) / 2 ** J:.8g}"
        assert np.max(np.abs(tab)) <= 1 + 1e-13
        ref = sum(float(v) * lookup(tab, 2 * k - j * 2 ** J) for j, v in filt_exact(m).items())
        assert np.max(np.abs(ref - tab)) < 1e-12
        kk = np.arange(2 ** J + 1)
        for p in range(m + 1):
            rep = sum(float(j) ** p * lookup(tab, kk - j * 2 ** J) for j in range(-m, m + 2))
            dev = np.max(np.abs(rep - (kk / 2 ** J) ** p))
            assert (dev < 1e-9) if p < m else (dev > 0.1)
    print(line)
dk = 2 * pi / 16; kw = dk * np.arange(16385); ph = phihat(8, kw); tw = np.full(len(kw), 2 * dk); tw[0] = dk
assert ph.min() > -1e-13
for n in range(4):
    assert abs(np.sum(tw * ph * np.cos(kw * n)) / (2 * pi) - (n == 0)) < 1e-8
assert abs(phihat(8, 2.1 + 2 * pi * np.arange(-2000, 2001)).sum() - 1) < 1e-8

# multipole identity on a 3D interpolant of random data, m=4, shifted origin
rng = np.random.default_rng(1); data = rng.uniform(-0.5, 1.5, (4, 4, 4)); h, x0 = 0.7, -0.9
tab = cascade(4, 4); kf = np.arange(-48, 97)
B = np.array([lookup(tab, kf - 16 * i) for i in range(4)])
fine = np.einsum('ijk,ix,jy,kz->xyz', data, B, B, B, optimize=True)
Pf = np.array([(x0 + h * kf / 16) ** a for a in range(5)]); Pc = np.array([(x0 + h * np.arange(4)) ** a for a in range(5)])
cont = np.einsum('xyz,ax,by,cz->abc', fine, Pf, Pf, Pf, optimize=True) * (h / 16) ** 3
disc = np.einsum('xyz,ax,by,cz->abc', data, Pc, Pc, Pc, optimize=True) * h ** 3
d = cont - disc; worst = np.max(np.abs(d[:4, :4, :4])); assert worst < 1e-9
cubic = 0.4 * (d[4, 0, 0] + d[0, 4, 0] + d[0, 0, 4]) - 1.2 * (d[2, 2, 0] + d[2, 0, 2] + d[0, 2, 2])
cubic_pred = h ** 4 * float(moment_closed(4)) / 24 * (3 * 0.4 * 24) * disc[0, 0, 0]
assert abs(cubic / cubic_pred - 1) < 1e-4
print(f"random data m=4, h={h} bohr: charge {disc[0,0,0]:.6f} e, worst defect a,b,c<=3: {worst:.1e}")
print(f"cubic harmonic defect: {cubic:.6f}, predicted {cubic_pred:.6f} e bohr^4")

# aliasing of a sampled 1D Gaussian
sg, hh, xc = 0.5, 1.0, 0.2; xs = hh * np.arange(-12, 13)
g = np.exp(-(xs - xc) ** 2 / (2 * sg ** 2)) / (sqrt(2 * pi) * sg); G = 2 * pi * np.arange(1, 6) / hh
q_pred = 2 * np.sum(np.exp(-G ** 2 * sg ** 2 / 2) * np.cos(G * xc))
d_pred = 2 * np.sum(np.exp(-G ** 2 * sg ** 2 / 2) * (xc * np.cos(G * xc) - G * sg ** 2 * np.sin(G * xc)))
assert abs(hh * g.sum() - 1 - q_pred) < 1e-13 and abs(hh * (xs * g).sum() - xc - d_pred) < 1e-13
print(f"aliasing sigma={sg}, h={hh}, x0={xc} bohr: charge err {hh*g.sum()-1:.6e} e, dipole err {hh*(xs*g).sum()-xc:.6e} e bohr")

# Gaussian expansion of 1/r
Dc = 0.6; sc = Dc * np.arange(-75, 18); r = np.geomspace(0.05, 120, 400)
rel = r * (2 / sqrt(pi) * Dc * np.exp(sc[:, None] - np.exp(2 * sc)[:, None] * r ** 2)).sum(0) - 1
pred = 2 * sum(gamma(0.5 - 1j * pi * q / Dc) * r ** (2j * pi * q / Dc) for q in range(1, 5)).real / sqrt(pi)
assert np.max(np.abs(rel - pred)) < 1e-12
amp = lambda step: 2 / sqrt(np.cosh(pi ** 2 / step))
assert abs(np.max(np.abs(rel)) / amp(Dc) - 1) < 0.01
print(f"step {Dc}: max sampled rel error of 1/r {np.max(np.abs(rel)):.4e}, amplitude formula {amp(Dc):.4e}")
rel = r * ((wk[:, None] * np.exp(-pk[:, None] * r ** 2)).sum(0) + low_const(s[0])) - 1
assert np.max(np.abs(rel)) < 1e-10
print(f"step {D}, s in [{s[0]:.0f},{s[-1]:.0f}], {len(s)} Gaussians: max sampled rel error {np.max(np.abs(rel)):.2e} (r 0.05..120), formula {amp(D):.2e}")
print(f"w_c = {low_const(s[0]):.6e}, tau = {high_tail(s[-1]):.6e}")
sl = D * np.arange(-250, -25); wl = 2 / sqrt(pi) * D * np.exp(sl)
excess = low_const(-5.0) - np.sum(wl * np.exp(-100 * np.exp(2 * sl))); bound = 100 * np.sum(wl * np.exp(2 * sl))
assert 0.99 * bound < excess <= bound
sh = D * np.arange(31, 61); Ih = np.array([gauss_integrals(8, exp(2 * t), 2) for t in sh]); wh = 2 / sqrt(pi) * D * np.exp(sh)
tail = high_tail(6.0) - high_tail(12.0)
assert 0.999 * tail < np.sum(wh * Ih[:, 0] ** 3) <= tail and abs(np.sum(wh * Ih[:, 0] ** 2 * Ih[:, 1])) < 1e-3 * tail

# 1D integrals: recursion against Fourier quadrature
dq = 2 * pi / 256; kq = dq * np.arange(53000); pq = phihat(8, kq); wq = np.full(len(kq), 2 * dq); wq[0] = dq
for p in (0.01, 1.0, 100.0, 1e4):
    I = gauss_integrals(8, p, 12)
    F = np.array([np.sum(wq * pq * np.exp(-kq ** 2 / (4 * p)) * np.cos(kq * n)) for n in range(12)]) * sqrt(pi / p) / (2 * pi)
    assert np.max(np.abs(I - F)) < 1e-11
    print(f"m=8, p={p:g}: I_0 = {I[0]:.10f}, I_1 = {I[1]:.10f}, sqrt(pi/p) = {sqrt(pi/p):.10f}")

# kernel from the definition: erf(r)/r by 3D dyadic quadrature, erfc(r)/r by 3D Fourier quadrature
K8 = kernel(8, 41); tab = cascade(8, 3); xf = (np.arange(len(tab)) - len(tab) // 2) / 8
pts = [(0, 0, 0), (1, 0, 0), (2, 1, 0), (3, 2, 1)]
k1 = kw[:257]; u = np.array([tw[:257] * ph[:257] * np.cos(k1 * n) for n in range(4)]); short = np.zeros(4)
for iz in range(257):
    k2 = k1[:, None] ** 2 + k1[None, :] ** 2 + k1[iz] ** 2
    Gk = np.where(k2 > 0, -4 * pi * np.expm1(-k2 / 4) / np.maximum(k2, 1e-300), pi)
    short += [u[a] @ Gk @ u[b] * u[c, iz] for a, b, c in pts]
for n, sr in zip(pts, short):
    rr = np.sqrt((xf[:, None, None] - n[0]) ** 2 + (xf[None, :, None] - n[1]) ** 2 + (xf[None, None, :] - n[2]) ** 2)
    f = np.where(rr > 0, erf(rr) / np.maximum(rr, 1e-300), 2 / sqrt(pi))
    direct = ((f @ tab) @ tab) @ tab / 512 + sr / (2 * pi) ** 3
    assert abs(direct - K8[n]) < 1e-7
    print(f"m=8 K{n}: separable {K8[n]:.9f}, direct {direct:.9f}")
K4 = kernel(4, 41)
for n in (10, 20):
    far, lead = K4[n, 0, 0] - 1 / n, 1.75 * float(moment_closed(4)) / n ** 5
    assert abs(far / lead - 1) < 1.0 / n ** 2
    print(f"m=4 K({n},0,0)-1/n = {far:.5e}, leading term {lead:.5e}")

# order h^m law at the centre of a unit Gaussian, sigma = 1 bohr
for m, tol in ((4, 0.05), (8, 0.2)):
    dev = []
    for h in (0.5, 0.25):
        n = int(7 / h); i = np.arange(-n, n + 1); g = np.exp(-(h * i) ** 2 / 2) / sqrt(2 * pi)
        K = kernel(m, n + 1)[np.ix_(abs(i), abs(i), abs(i))]
        err = h ** 2 * ((K @ g) @ g) @ g - sqrt(2 / pi); dev.append(1 - err / centre_error(m, h, 1.0))
        print(f"m={m}, h={h} bohr: centre error {err:.4e} Ha/e, leading {centre_error(m,h,1.0):.4e}, ratio {1-dev[-1]:.4f}")
    assert 0 < dev[1] < tol and 2.5 < dev[0] / dev[1] < 5

# worked example: two model Gaussian charges
h, Ng = 0.4, 41; ax = h * (np.arange(Ng) - 20); X = np.array(np.meshgrid(ax, ax, ax, indexing='ij'))
charges = [(2.0, 1.0, np.array([0.5, 0.0, -0.3])), (-1.0, 0.8, np.array([-1.0, 0.5, 0.7]))]
rho = np.zeros((Ng,) * 3); Vex = np.zeros_like(rho)
print(f"example: h = {h} bohr, {Ng}^3 points, box +-{ax[-1]:.1f} bohr")
for q, sg, R in charges:
    rr = np.sqrt(((X - R[:, None, None, None]) ** 2).sum(0))
    rho += q * np.exp(-rr ** 2 / (2 * sg ** 2)) / (2 * pi * sg ** 2) ** 1.5; Vex += q * erf(rr / (sqrt(2) * sg)) / rr
    print(f"  q = {q} e, sigma = {sg} bohr, R = {R.tolist()} bohr")
polys = {'Q (e)': lambda v: 1 + 0 * v[0], 'dx (e bohr)': lambda v: v[0], 'dy (e bohr)': lambda v: v[1],
         'dz (e bohr)': lambda v: v[2], '(3z^2-r^2)/2 (e bohr^2)': lambda v: v[2] ** 2 - (v[0] ** 2 + v[1] ** 2) / 2,
         'xy (e bohr^2)': lambda v: v[0] * v[1]}
for name, P in polys.items():  # harmonic P averaged over a spherical charge equals P at its centre
    grid, exact = h ** 3 * np.sum(rho * P(X)), sum(q * P(R) for q, _, R in charges)
    assert abs(grid - exact) < 1e-8
    print(f"  {name}: grid {grid:.9f}, analytic {exact:.9f}")
(qa, sa, Ra), (qb, sb, Rb) = charges; dist = np.linalg.norm(Ra - Rb)
Ea, Eb = qa ** 2 / (2 * sa * sqrt(pi)), qb ** 2 / (2 * sb * sqrt(pi))
Eab = qa * qb * erf(dist / sqrt(2 * (sa ** 2 + sb ** 2))) / dist; Eex = Ea + Eb + Eab
eV = physical_constants['Hartree energy in eV'][0]
print(f"  distance {dist:.6f} bohr; E_aa {Ea:.8f}, E_bb {Eb:.8f}, E_ab {Eab:.8f} Ha")
print(f"  analytic E = {Eex:.8f} Ha = {Eex*eV:.5f} eV; V(origin) = {Vex[20,20,20]:.8f} Ha/e")
a = np.arange(2 * Ng); idx = np.minimum(np.minimum(a, 2 * Ng - a), Ng - 1); shape, axes = (2 * Ng,) * 3, (0, 1, 2)
last = np.inf
for m, K in ((4, K4), (8, K8), (16, kernel(16, Ng))):
    V = h ** 2 * np.fft.irfftn(np.fft.rfftn(rho, shape, axes) * np.fft.rfftn(K[np.ix_(idx, idx, idx)]), shape, axes)[:Ng, :Ng, :Ng]
    j = np.arange(Ng)
    assert abs(V[0, 7, 40] - h ** 2 * np.sum(K[np.ix_(abs(j), abs(j - 7), abs(j - 40))] * rho)) < 1e-12
    err = np.max(np.abs(V - Vex)); bound = sum(abs(q * centre_error(m, h, sg)) for q, sg, _ in charges)
    E = 0.5 * h ** 3 * np.sum(rho * V)
    assert err < bound and err < last and abs(E - Eex) < 0.5 * 3.0 * bound and abs(V[0, 0, 0] - Vex[0, 0, 0]) < 1e-2 * err
    last = err
    print(f"  m={m}: max|dV| {err:.3e}, bound {bound:.3e}, corner dV {V[0,0,0]-Vex[0,0,0]:.1e} Ha/e")
    print(f"  m={m}: V(origin) {V[20,20,20]:.8f} Ha/e, E {E:.8f} Ha = {E*eV:.5f} eV, dE {E-Eex:.3e} Ha")
print("OK")
```

Printed output:

```
m=2: M_m closed form = 0.16666667, M_(m+2) = 0.066666667, Riemann M_m = 0.16666651
m=4: M_m closed form = -0.3, M_(m+2) = -0.71428571, Riemann M_m = -0.3
m=6: M_m closed form = 1.7857143, M_(m+2) = 15.441176, Riemann M_m = 1.7857143
m=8: M_m closed form = -21.617647, M_(m+2) = -452.6393, Riemann M_m = -21.617647
m=16: M_m closed form = -31348366, M_(m+2) = -5.3291613e+09
random data m=4, h=0.7 bohr: charge 11.960186 e, worst defect a,b,c<=3: 2.7e-15
cubic harmonic defect: -1.033775, predicted -1.033791 e bohr^4
aliasing sigma=0.5, h=1.0, x0=0.2 bohr: charge err 4.444824e-03 e, dipole err -2.059919e-02 e bohr
step 0.6: max sampled rel error of 1/r 7.5801e-04, amplitude formula 7.5791e-04
step 0.2, s in [-13,6], 96 Gaussians: max sampled rel error 5.71e-11 (r 0.05..120), formula 5.44e-11
w_c = 2.303954e-06, tau = 1.569877e-05
m=8, p=0.01: I_0 = 0.9999999914, I_1 = 0.9900498259, sqrt(pi/p) = 17.7245385091
m=8, p=1: I_0 = 0.9528449836, I_1 = 0.4032896850, sqrt(pi/p) = 1.7724538509
m=8, p=100: I_0 = 0.1754575878, I_1 = 0.0011257127, sqrt(pi/p) = 0.1772453851
m=8, p=10000: I_0 = 0.0177226944, I_1 = 0.0000011692, sqrt(pi/p) = 0.0177245385
m=8 K(0, 0, 0): separable 2.349688309, direct 2.349688314
m=8 K(1, 0, 0): separable 1.056629533, direct 1.056629534
m=8 K(2, 1, 0): separable 0.441160335, direct 0.441160335
m=8 K(3, 2, 1): separable 0.267201212, direct 0.267201212
m=4 K(10,0,0)-1/n = -5.27378e-06, leading term -5.25000e-06
m=4 K(20,0,0)-1/n = -1.64268e-07, leading term -1.64063e-07
m=4, h=0.5 bohr: centre error -1.0088e-03 Ha/e, leading -1.1220e-03, ratio 0.8991
m=4, h=0.25 bohr: centre error -6.8376e-05 Ha/e, leading -7.0127e-05, ratio 0.9750
m=8, h=0.5 bohr: centre error -3.5956e-05 Ha/e, leading -5.8487e-05, ratio 0.6148
m=8, h=0.25 bohr: centre error -2.0235e-07 Ha/e, leading -2.2846e-07, ratio 0.8857
example: h = 0.4 bohr, 41^3 points, box +-8.0 bohr
  q = 2.0 e, sigma = 1.0 bohr, R = [0.5, 0.0, -0.3] bohr
  q = -1.0 e, sigma = 0.8 bohr, R = [-1.0, 0.5, 0.7] bohr
  Q (e): grid 1.000000000, analytic 1.000000000
  dx (e bohr): grid 2.000000000, analytic 2.000000000
  dy (e bohr): grid -0.500000000, analytic -0.500000000
  dz (e bohr): grid -1.300000000, analytic -1.300000000
  (3z^2-r^2)/2 (e bohr^2): grid 0.065000000, analytic 0.065000000
  xy (e bohr^2): grid 0.500000000, analytic 0.500000000
  distance 1.870829 bohr; E_aa 1.12837917, E_bb 0.35261849, E_ab -0.91504836 Ha
  analytic E = 0.56594929 Ha = 15.40026 eV; V(origin) = 0.82686014 Ha/e
  m=4: max|dV| 1.221e-03, bound 2.322e-03, corner dV 1.7e-08 Ha/e
  m=4: V(origin) 0.82622858 Ha/e, E 0.56569830 Ha = 15.39344 eV, dE -2.510e-04 Ha
  m=8: max|dV| 4.227e-05, bound 9.273e-05, corner dV -2.4e-13 Ha/e
  m=8: V(origin) 0.82684192 Ha/e, E 0.56594701 Ha = 15.40020 eV, dE -2.286e-06 Ha
  m=16: max|dV| 8.443e-07, bound 8.524e-06, corner dV 9.2e-14 Ha/e
  m=16: V(origin) 0.82685983 Ha/e, E 0.56594929 Ha = 15.40026 eV, dE -4.838e-09 Ha
OK
```
